# Bond dipole at an oxide interface from two-atom charge equilibration

**Q:** You want a bond dipole at a gate-oxide interface from a few measured properties of the atoms. What energy is being minimised, and why should an atom have a smooth energy as a function of charge?

**A:** An isolated atom is known at three charges. With the neutral atom as zero, the cation costs the ionisation energy $I$ and the anion costs $-A$, where $A$ is the electron affinity. I draw a parabola through the three points,

$$E(q)=\chi q+\tfrac12\eta q^2 ,$$

with $q$ the net charge in units of $e$, positive when electrons are missing. The end points require

$$\chi+\tfrac12\eta=I,\qquad -\chi+\tfrac12\eta=-A .$$

Adding them gives $\eta=I-A$, and subtracting gives $\chi=\tfrac12(I+A)$. So $\chi$ is the Mulliken electronegativity and the hardness $\eta$ is the full second derivative. If hardness is defined as $(I-A)/2$, each $\eta$ below becomes twice that hardness. The parabola between the integers is an assumption of the model.

For a metal atom M and an oxygen atom O at distance $R$, I add the Coulomb interaction $J(R)$ of two unit charges:

$$E=\chi_Mq_M+\chi_Oq_O+\tfrac12\eta_Mq_M^2+\tfrac12\eta_Oq_O^2+J\,q_Mq_O .$$

The algebra is in atomic units. The pair is neutral and isolated, and covalent bonding energy is omitted.

**Q:** Then minimise it, and show me where the factor of two in the Coulomb term comes from.

**A:** Neutrality means $q_M=q$ and $q_O=-q$. The linear terms combine to $-(\chi_O-\chi_M)q$. The quadratic ones are $\tfrac12(\eta_M+\eta_O)q^2-Jq^2$. Taking out a common $\tfrac12$ turns $J$ into $2J$:

$$E(q)=-\Delta\chi\,q+\tfrac12Dq^2,\qquad \Delta\chi=\chi_O-\chi_M,\quad D=\eta_M+\eta_O-2J .$$

Setting $dE/dq=-\Delta\chi+Dq$ to zero gives

$$q=\frac{\Delta\chi}{D},\qquad p=qR=\frac{R(\chi_O-\chi_M)}{\eta_M+\eta_O-2J}.$$

The second derivative is $D$, so this is a minimum if $D>0$. A positive $p$ points from negative oxygen to positive metal. Substitution gives $E_{\min}=-\Delta\chi^2/D+\Delta\chi^2/(2D)=-\Delta\chi^2/(2D)$.

Hardness opposes charge transfer, while attraction between the transferred charges assists it.

**Q:** Electronegativities are supposed to equalise. Do they?

**A:** Differentiate the original energy with respect to each charge separately, then insert the solution. For the metal,

$$\frac{\partial E}{\partial q_M}=\chi_M+(\eta_M-J)\frac{\chi_O-\chi_M}{D}
=\frac{\chi_M(\eta_O-J)+\chi_O(\eta_M-J)}{D},$$

because $D-(\eta_M-J)=\eta_O-J$. For oxygen,

$$\frac{\partial E}{\partial q_O}=\chi_O-(\eta_O-J)\frac{\chi_O-\chi_M}{D},$$

and $D-(\eta_O-J)=\eta_M-J$ gives the same expression. Moving a little more charge then changes the energy by nothing at first order.

**Q:** For $J$ you will presumably write $1/R$. Bonds are short. Can you guarantee $D>0$?

**A:** Not with $1/R$. Then $D>0$ requires $R>R_c=2/(\eta_M+\eta_O)$. Below $R_c$ the stationary point is a maximum, and the model lowers its energy without limit by transferring more charge. Just above $R_c$ the charge is finite but absurdly large.

The fault is inconsistent treatment: each atom has a finite self-repulsion, yet the interaction treats it as a point. I therefore give each unit charge a Gaussian density $(a/\pi)^{3/2}e^{-ar^2}$, whose Fourier transform is $f(k)=e^{-k^2/4a}$. The Coulomb kernel is $4\pi/k^2$, and averaging $e^{i\mathbf k\cdot\mathbf R}$ over directions gives $\sin(kR)/(kR)$. Hence

$$J(R)=\frac2\pi\int_0^\infty f_Mf_O\,\frac{\sin kR}{kR}\,dk,\qquad
f_Mf_O=e^{-k^2/4\mu^2},\quad \mu^2=\frac{a_Ma_O}{a_M+a_O}.$$

Multiply by $R$ and differentiate:

$$\frac{d(RJ)}{dR}=\frac2\pi\int_0^\infty e^{-k^2/4\mu^2}\cos kR\,dk=\frac{2\mu}{\sqrt\pi}e^{-\mu^2R^2}.$$

Since $RJ=0$ at $R=0$, integration gives $J=\operatorname{erf}(\mu R)/R$.

As $R\to0$, $J\to2\mu/\sqrt\pi$. For two identical densities $\mu^2=a/2$, so the self-repulsion is $\sqrt{2a/\pi}$. Equating it to $\eta$ fixes the width: $a=\pi\eta^2/2$. No new parameter enters, although the Gaussian shape is a choice.

**Q:** Does that cure the instability, or merely move it?

**A:** It makes $D$ positive at every $R>0$. Write the hardnesses as integrals of the same kind, with $s=\sin(kR)/(kR)$:

$$D=\frac2\pi\int_0^\infty\left[(f_M-f_O)^2+2f_Mf_O(1-s)\right]dk .$$

Expanding the bracket recovers $f_M^2+f_O^2-2f_Mf_Os$. Both terms are non-negative, and the second is positive for $k>0$ because $s<1$.

A positive $D$ can still be too small. For equal hardnesses and small $R$, $\operatorname{erf}x\simeq(2/\sqrt\pi)(x-x^3/3)$ gives $J\simeq\eta(1-\mu^2R^2/3)$, so $D\simeq\tfrac23\eta\mu^2R^2$. With $\Delta\chi\ne0$, $q$ then grows as $1/R^2$ and $p$ as $1/R$. The model should not be used there. For unequal hardnesses $D$ stays finite and $p$ vanishes linearly with $R$.

**Q:** And at large distance?

**A:** There $J\to0$ and $q\to\Delta\chi/(\eta_M+\eta_O)$, so the dipole grows in proportion to $R$. For separated atoms that is wrong whenever $I_M>A_O$. Transferring one whole electron costs $I_M-A_O$. A fractional average charge $q$ between 0 and 1 means a mixture of untransferred and transferred pairs, with mean energy $q(I_M-A_O)$, which is lowest at $q=0$. The parabola lies below this straight line and invents a fractional transfer. The formula is for bonded distances.

**Q:** Put numbers in for a bond that matters to a gate stack.

**A:** Take a Hf–O bond at an HfO₂/SiO₂ interface, with round, rough parameters: $\chi_M=3.5$, $\eta_M=6.5$, $\chi_O=7.5$, $\eta_O=12.0$ eV and $R=2.1$ Å. In these units $1/R$ becomes $K/R$, with $K=e^2/4\pi\varepsilon_0=14.40$ eV Å, and $\eta$ becomes $\eta/K$ in the width. Then

$$\mu=\sqrt{\frac\pi2}\,\frac{\eta_M\eta_O}{K\sqrt{\eta_M^2+\eta_O^2}}=0.4975\ \text{Å}^{-1},\qquad J=\frac{K\operatorname{erf}(\mu R)}{R}=5.90\ \text{eV}.$$

The rest is short:

$$D=6.5+12.0-2(5.90)=6.70\ \text{eV},\quad q=\frac{4.0}{6.70}=0.597,\quad p=0.597\times2.1=1.25\ e\,\text{Å},$$

or 6.0 debye. Both charge derivatives equal 3.86 eV. The energy is $-4.0^2/(2\times6.70)=-1.19$ eV, which is the gain from charge transfer in this model and not a bond energy. The dipole is rough as well: for the diatomic molecules HfO (1.72 Å) and SiO (1.51 Å) the same parameters give 6.0 and 4.0 debye, against measured values of about 3.4 and 3.1.

Point charges would give $J=6.86$ eV and $q=0.84$, with $R_c=1.56$ Å. For a Si–O bond with $\chi=4.8$ and $\eta=6.8$ eV for silicon and $R=1.6$ Å, they would give $q=3.4$, which is meaningless. The Gaussian interaction gives $J=6.80$ eV, $D=5.19$ eV, $q=2.7/5.19=0.520$ and $p=0.832\,e$ Å.

At infinite Hf–O separation the model leaves $q=4.0/18.5=0.216$, although transferring an electron costs $I_M-A_O=(3.5+3.25)-(7.5-6.0)=5.25$ eV.

**Q:** Interfaces are disordered and a gate applies a field. How firm is this dipole?

**A:** A field $F$ along the dipole adds $-qRF$ to the energy, which replaces $\Delta\chi$ by $\Delta\chi+RF$. The dipole changes by $R^2F/D$, so the polarisability along the bond is $2.1^2/6.70=0.658\,e$ Å²/V. At 5 MV/cm, or 0.05 V/Å, a high field for a gate oxide, the change is $0.033\,e$ Å, about 2.6% of $p$. This holds for one isolated bond. Where a Si–O and a Hf–O bond point in opposite directions, their static dipoles partly cancel but their responses to the field add, so the net dipole changes by a larger fraction: about 14% for the two separate bonds used below.

For a change of length, $D'=-2J'$, so $dq/dR=-\Delta\chi D'/D^2=2qJ'/D$, and

$$\frac{dp}{dR}=q\left(1+\frac{2RJ'}{D}\right),\qquad
J'=\frac1R\left(\frac{2\mu}{\sqrt\pi}e^{-\mu^2R^2}-J\right).$$

The second formula follows from $d(RJ)/dR=J+RJ'$ and is multiplied by $K$ in its first term when eV and Å are used. Here $J'=-1.517$ eV/Å, so the bracket is $1-0.951$ and $dp/dR=0.029\,e$. Stretching lengthens the lever arm but reduces the charge almost in proportion. A length error of 0.05 Å either way changes $p$ by at most about $0.0015\,e$ Å. This near-cancellation belongs to this model and these parameters; at large $R$ the derivative tends to the limiting charge. A real Hf–O bond need not share it: for the closed-shell HfO molecule a hybrid-functional (PBE0) calculation gives roughly 3.5 debye at 1.72 Å and 5.5 debye at 2.1 Å, while the model stays at 6.0.

**Q:** A voltmeter does not see one bond. How do you reach a potential step?

**A:** Let $z$ be normal to the interface, increasing towards HfO₂, and consider a straight Si–O–Hf bridge. Its two bond dipoles oppose each other. Treated separately, they leave

$$p_{\rm net}=1.254-0.832=0.422\ e\,\text{Å},$$

pointing towards HfO₂. For $N$ bridges per area, let $\bar\rho(z)$ be the plane-averaged charge density. Its field obeys $d\mathcal E/dz=\bar\rho/\varepsilon_0$ and vanishes outside the neutral layer. Integrating by parts,

$$\Delta V=-\int\mathcal E\,dz=\int z\,\frac{d\mathcal E}{dz}\,dz=\frac1{\varepsilon_0}\int z\bar\rho\,dz=\frac{Np_{\rm net}}{\varepsilon_0}.$$

Here $p_{\rm net}$ carries its factor $e$. With $N=4$ nm⁻², or 0.04 Å⁻², and $e/\varepsilon_0=4\pi\times14.40$ V Å, the step is $181\times0.04\times0.422=3.05$ V before screening.

If all other charges respond as a medium of relative permittivity 5, it becomes 0.61 V. The potential is higher on the HfO₂ side. With the gate on that side and no field in the oxides, the gate bias must be more positive by this amount, so the flat-band voltage shifts upwards. This sign belongs to the chosen three-atom bridge. Silicon and hafnium also bond to oxygens on their far sides, and in a straight O–Si–O–Hf–O chain the four separate bond dipoles cancel exactly.

**Q:** You chose 5. And the two bonds share one oxygen, which you have charged twice.

**A:** Both objections matter. With the bond dipoles held fixed, permittivities of 4 and 20, roughly those of SiO₂ and HfO₂, give 0.76 and 0.15 V. A macroscopic permittivity is doubtful across one bond.

For the shared oxygen, let $q_S$ and $q_H$ be the silicon and hafnium charges, with $q_O=-q_S-q_H$. Expanding the three-atom energy gives the two former pair energies plus $Cq_Sq_H$, where

$$C=\eta_O-J_{SO}-J_{HO}+J_{SH}.$$

The $\eta_O$ comes from the cross term in $\tfrac12\eta_O(q_S+q_H)^2$. The minimum satisfies

$$D_Sq_S+Cq_H=\Delta\chi_S,\qquad Cq_S+D_Hq_H=\Delta\chi_H .$$

Separate bonds correspond to $C=0$. Here $C$ is positive, about 3.06 eV, as the second equation confirms: $(4.0-6.70\times0.492)/0.230\simeq3.06$. Silicon and hafnium compete to give electrons to one oxygen. The charges become 0.230 on Si, $-0.722$ on O and 0.492 on Hf. Silicon loses more of its former charge than hafnium, so the opposing dipole weakens most, and the net dipole rises from 0.422 to

$$0.492\times2.1-0.230\times1.6=0.665\ e\,\text{Å},$$

an increase of 58% relative to the separate bonds.

**Q:** The bridges stand side by side. Surely they depolarise each other.

**A:** They do. Put them on a square lattice of spacing $b=N^{-1/2}=5$ Å, with vacuum between them and point-charge interactions between different bridges. Every pair interaction within a bridge's energy, self-terms included, gains a sum of $1/\sqrt{\rho^2+z_{ij}^2}$ over the other lattice sites at in-plane distance $\rho$. Subtracting $1/\rho$ from each term changes nothing, because it multiplies $(\sum_iq_i)^2=0$. What remains is $-S(z_{ij})$, where

$$S(z)=\sum_{\rho\ne0}\left(\frac1\rho-\frac1{\sqrt{\rho^2+z^2}}\right)\simeq\frac{9.03\,z^2}{2b^3}\quad(z\ll b).$$

For a neutral bridge $\sum_{ij}q_iq_j(z_i-z_j)^2=-2p^2$. In this short-bridge limit the added energy $-\tfrac12\sum_{ij}q_iq_jS(z_{ij})$ is therefore $+9.03\,p^2/(2b^3)$, a penalty on the dipole.

The bridge is 3.7 Å long, so the numbers use the full $S$. The dipole falls from 0.665 to $0.213\,e$ Å, and the step is 1.54 V. Gaussian instead of point interactions between bridges would give $0.214\,e$ Å and 1.55 V. The bridges' own charge response is already in that figure. Dividing it by the full permittivity of 5 would count part of the screening twice.

**Q:** Then polarisable surroundings always reduce the dipole?

**A:** No. Surroundings that are only polarisable raise the dipole of the bond itself: relaxing in its field can only lower the energy, by an amount proportional to $p^2$, and that reduces $D$. The bridges in the sheet weaken one another because each transfers charge of its own and they stand side by side. Place the single Hf–O dipole at the centre of a spherical cavity of radius $c$ in a medium of permittivity $\varepsilon$. The potentials are $(p/r^2-gr)\cos\theta$ inside and $B\cos\theta/r^2$ outside, with $g$ the reaction field. Continuity of the potential gives $B=p-gc^3$. Continuity of the normal displacement gives $2p/c^3+g=2\varepsilon B/c^3$. Eliminating $B$,

$$g=Gp,\qquad G=\frac{2(\varepsilon-1)}{(2\varepsilon+1)c^3}.$$

Building up the dipole in the field it induces contributes $-\int_0^pGp'\,dp'=-\tfrac12Gp^2$, so $D$ becomes $D-GR^2$. For $\varepsilon=5$ and a chosen radius of 3 Å, $D$ falls to 4.99 eV and $p$ rises to $1.68\,e$ Å, 34% above the isolated bond. Since $G\propto c^{-3}$, this is an estimate of size: radii of 3.5 and 2.5 Å give 1.5 and $2.2\,e$ Å. The bond is also treated as a point dipole wholly inside the cavity, although about a fifth of the hafnium Gaussian lies outside a 3 Å sphere. It should not be added to the sheet result, which describes different surroundings.

**Q:** So what may I conclude about a real HfO₂/SiO₂ stack?

**A:** Only how large the competing effects are within the model. The screened 0.61 V is no prediction: it charges the shared oxygen twice and rests on a chosen permittivity. Even the sign is no prediction. Adding one outer oxygen to each end of the bridge and equilibrating all five charges gives a small dipole of the opposite sign, about $-0.04\,e$ Å. In the three-atom bridge, with the oxygen shared, replacing hafnium by lanthanum gives a larger dipole that still points away from the SiO₂ and so implies an upward shift, although La₂O₃ on SiO₂ is found to shift the flat-band voltage downwards. Real interfaces have bent bridges, varied oxygen coordination and an uncertain $N$. Tilting both bonds by 20° from the normal, with their separate dipoles fixed, multiplies the step by $\cos20^\circ$ and gives 0.57 V; with the oxygen shared, the same bend also shifts the charges and the normal dipole falls by less than 1%. Other choices matter far more: sharing the oxygen raises the net dipole by 58%, depolarisation by neighbouring bridges then divides it by about three, and going from permittivity 4 to 20 divides the screened step by five.

The small length sensitivity found for one isolated Hf–O bond does not make the interface uniform. It does not carry over to a bridge whose oxygen is shared, where changing one bond length also shifts the charge on the atom at the far end of the other bond. The number of bridges per area can vary too. At fixed $p_{\rm net}$ and permittivity the mean step is proportional to $N$. In the interacting sheet the dipole is not fixed: denser bridges depolarise each other more. Near $N=4$ nm⁻² the two effects almost cancel there, and a 10% change in $N$ changes the step by less than 1%. The numerical output below gives the separate estimates with their units.

## Numbers as computed

```
Inputs: round, rough model values
Hf electronegativity: 3.5 eV
Hf hardness: 6.5 eV
Si electronegativity: 4.8 eV
Si hardness: 6.8 eV
O electronegativity: 7.5 eV
O hardness: 12.0 eV
Hf-O length: 2.1 angstrom
Si-O length: 1.6 angstrom
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Hf-O mu: 0.4975 1/angstrom
Hf-O J: 5.900 eV
Hf-O D: 6.700 eV
Hf-O charge: 0.5970 e
Hf-O dipole: 1.2537 e angstrom
Hf-O dipole, converted: 6.02 debye
Hf-O energy at minimum: -1.194 eV
Hf-O common charge derivative: 3.858 eV
Si-O J: 6.804 eV
Si-O D: 5.192 eV
Si-O charge: 0.5201 e
Si-O dipole: 0.8321 e angstrom
Point-charge J, Hf-O: 6.857 eV
Point-charge model charge, Hf-O: 0.836 e
Point-charge model charge, Si-O: 3.373 e
Point-charge critical distance, Hf-O: 1.557 angstrom
Model charge at infinite distance, Hf-O: 0.216 e
Cost of one-electron transfer, far Hf and O: 5.250 eV
Bond polarisability R^2/D, Hf-O: 0.658 e angstrom^2/V
Gate field (5 MV/cm): 0.050 V/angstrom
Dipole change in gate field: 0.0329 e angstrom
dJ/dR, Hf-O: -1.517 eV/angstrom
dp/dR, Hf-O: 0.0293 e
Chosen bond-length spread: 0.05 angstrom
Largest dipole change from spread: 0.00148 e angstrom
Net bridge dipole, separate bonds: 0.4216 e angstrom
Bridge areal density: 4.0 per nm^2
Step, separate bonds, unscreened: 3.051 V
Chosen effective permittivity: 5.0 (relative)
Step, separate bonds, screened: 0.610 V
Same step, permittivity 4: 0.763 V
Same step, permittivity 20: 0.153 V
Screened step, both bonds tilted 20 deg: 0.573 V
Three-atom bridge, Si charge: 0.230 e
Three-atom bridge, O charge: -0.722 e
Three-atom bridge, Hf charge: 0.492 e
Three-atom bridge dipole: 0.6651 e angstrom
Bridge dipole inside sheet: 0.2126 e angstrom
Step of interacting sheet, no other medium: 1.539 V
Square-lattice dipole sum: 9.0336 (pure number)
Chosen cavity radius: 3.0 angstrom
Hf-O D with polarisable surroundings: 4.990 eV
Hf-O charge with polarisable surroundings: 0.802 e
Hf-O dipole with surroundings: 1.683 e angstrom
```
